# Evanescent tails and threshold band offsets at a tight-binding junction: a numerical check

```python
"""Layer-resolved density of states (LDOS) at a junction of two gapped chains.

Result under test: in the gap of the wide-gap chain B, at energies inside a
band of the narrow-gap chain A, the LDOS of cell m of B is
    D_m(E) = D_0(E) exp(-2 q m),  4 t^2 sinh^2(q/2) = (Ec - E)(E - Ev),
so in deep cells a band edge read off at a fixed LDOS threshold eta < S lies
inside the true gap by about t^2 L^2 / (8 Delta (m + m0)^2), L = ln(S/eta).
Symbols: Ec, Ev = band edges = the two site energies of a cell; t = hopping;
tc = hopping across the junction; Delta = half gap of B; S = LDOS of B at its
true edge; m0 = depth correction; m = 0 is the cell touching the junction.
Energies in eV, lengths in nm, LDOS in states per eV, cell and spin.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq

# Model parameters (round values, roughly silicon / hafnia)
vA, cA, tA = -0.55, 0.55, 2.5
vB, cB, tB = -3.5, 2.3, 2.5
tc = 2.0
cell_B = 0.26
eta = 0.01
tolerance = 0.05
half_A, half_B = (cA - vA) / 2, (cB - vB) / 2
# Each chain: (energy of site at the junction, energy of next site, hopping)
A = (vA, cA, tA)
B = (cB, vB, tB)


def end_green(E, first, second, t):
    """Green function on the end site of a half-infinite chain."""
    E = np.asarray(E, dtype=float)
    p = E - second
    disc = np.asarray(p * p - 4 * t * t * p / (E - first))
    root = np.sqrt(disc.astype(complex))
    plus, minus = (p + root) / 2, (p - root) / 2
    bloch_plus = np.abs(plus * (E - first) / t**2 - 1)
    bloch_minus = np.abs(minus * (E - first) / t**2 - 1)
    decaying = np.where(bloch_plus < bloch_minus, plus, minus)
    return np.where(disc < 0, minus, decaying) / t**2


def cell_dos(E, cell, far, near):
    """LDOS of a cell of chain 'near', by site-by-site recursion."""
    first, second, t = near
    tail_first = end_green(E, first, second, t)
    tail_second = end_green(E, second, first, t)
    g, hop = end_green(E, *far), tc
    for _ in range(cell + 1):
        inverse = E - first - hop**2 * g
        G1 = 1 / (inverse - t**2 * tail_second)
        inverse = E - second - t**2 / inverse
        G2 = 1 / (inverse - t**2 * tail_first)
        g, hop = 1 / inverse, t
    return -np.imag(G1 + G2) / np.pi


def decay(E):
    return 2 * np.arcsinh(np.sqrt((cB - E) * (E - vB)) / (2 * tB))


def tail_dos(E, m):
    """Closed form of the evanescent LDOS in the gap of B."""
    gA = end_green(E, *A)
    gB = np.real(end_green(E, *B))
    rhoA = -np.imag(gA) / np.pi
    site1 = tc**2 * rhoA * gB**2 / np.abs(1 - tc**2 * gA * gB)**2
    ratio = (E - cB - 1 / gB) / tB
    return site1 * (1 + ratio**2) * np.exp(-2 * decay(E) * m)


def first_crossing(dos, energies, level):
    """First energy, in the order given, at which the LDOS exceeds level."""
    above = np.asarray(dos(energies)) > level
    i = int(np.argmax(above))
    assert above[i] and i > 0
    return brentq(lambda E: float(dos(E)) - level,
                  energies[i - 1], energies[i], xtol=1e-15)


u = np.linspace(1 - 1e-9, 1e-5, 3000)
scan_B = {"v": vB + (vA - vB) * u**2, "c": cB - (cB - cA) * u**2}
d = np.logspace(-11, -0.4, 3000)
scan_A = {"v": vA - d, "c": cA + d}


def edge_B(m, band, level=eta):
    return first_crossing(lambda E: cell_dos(E, m, A, B), scan_B[band], level)


def edge_A(n, band, level=eta):
    return first_crossing(lambda E: cell_dos(E, n, B, A), scan_A[band], level)


def bias_B(m, band, level=eta):
    """Positive when the threshold edge lies inside the true gap of B."""
    E = edge_B(m, band, level)
    return E - vB if band == "v" else cB - E


# --- LDOS from its definition: eigenvectors of a long finite junction
NA, NB = 700, 500
hops = np.concatenate([np.full(2 * NA - 1, tA), [tc], np.full(2 * NB - 1, tB)])
sites = np.concatenate([np.tile([cA, vA], NA), np.tile([cB, vB], NB)])
levels, vectors = eigh_tridiagonal(sites, hops)
width = 0.06


def gauss(x, s):
    return np.exp(-x**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))


def smeared_exact(start, E0):
    weight = np.sum(vectors[start:start + 2]**2, axis=0)
    return np.sum(weight * gauss(levels - E0, width))


def smeared_formula(dos, E0):
    E = np.linspace(E0 - 8 * width, E0 + 8 * width, 4001)
    return np.sum(dos(E) * gauss(E - E0, width)) * (E[1] - E[0])


worst_tail = worst_recursion = 0.0
for m in (0, 1, 2, 5):
    for E0 in (-2.3, 1.4):
        exact = smeared_exact(2 * (NA + m), E0)
        value = smeared_formula(lambda E: tail_dos(E, m), E0)
        worst_tail = max(worst_tail, abs(value / exact - 1))
    exact = smeared_exact(2 * (NA + m), -4.2)
    value = smeared_formula(lambda E: cell_dos(E, m, A, B), -4.2)
    worst_recursion = max(worst_recursion, abs(value / exact - 1))
    exact = smeared_exact(2 * (NA - 1 - m), -2.3)
    value = smeared_formula(lambda E: cell_dos(E, m, B, A), -2.3)
    worst_recursion = max(worst_recursion, abs(value / exact - 1))
assert worst_tail < 1e-5
assert worst_recursion < 1e-5

# --- interface states: none with this site order, one with B reversed
inside = (vA + 1e-9, cA - 1e-9)
clean = eigvalsh_tridiagonal(sites, hops, select="v", select_range=inside)
reversed_sites = np.concatenate([np.tile([cA, vA], NA), np.tile([vB, cB], NB)])
bound = eigvalsh_tridiagonal(reversed_sites, hops, select="v",
                             select_range=inside)
assert len(clean) == 0 and len(bound) == 1

# --- edge mass from the Bloch matrix
def conduction_band(k):
    h = tB * (1 + np.exp(-1j * k))
    return np.linalg.eigvalsh(np.array([[cB, h], [np.conj(h), vB]]))[1]


step = 1e-2
curvature = 2 * (conduction_band(np.pi + step) - conduction_band(np.pi)) / step**2
assert abs(curvature / (tB**2 / half_B) - 1) < 1e-3
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18
mass_B = hbar2_m0 * half_B / (tB * cell_B)**2

# --- far-layer law of the threshold bias
gv, gc = complex(end_green(vB, *A)), complex(end_green(cB, *A))
S = {"v": tc**2 * (-gv.imag / np.pi) / tB**2,
     "c": (-gc.imag / np.pi) / (tc**2 * abs(gc)**2)}
m0 = {"v": 1 + tc**2 * gv.real / (2 * half_B),
      "c": tB**2 * gc.real / (2 * half_B * tc**2 * abs(gc)**2)}
L = {b: np.log(S[b] / eta) for b in "vc"}


def law(m, b):
    return tB**2 * L[b]**2 / (8 * half_B * (m + m0[b])**2)


for b in "vc":
    assert S[b] > eta
    # remaining relative error of the law is of order 1/m^2
    assert abs(law(40, b) / bias_B(40, b) - 1) < 1e-2
    assert abs(law(160, b) / bias_B(160, b) - 1) < 1e-3

# --- first layer that meets the tolerance: formula against search
needed, needed_real = {}, {}
for b, E in (("v", vB + tolerance), ("c", cB - tolerance)):
    needed_real[b] = float(np.log(tail_dos(E, 0) / eta) / (2 * decay(E)))
    needed[b] = next(m for m in range(60) if bias_B(m, b) < tolerance)
    assert needed[b] == int(np.ceil(needed_real[b]))

# --- side A: error falls as the inverse fourth power of depth
error_A = {(n, b): abs(edge_A(n, b) - (vA if b == "v" else cA))
           for n in (0, 3, 20, 40) for b in "vc"}
slope = (2 * half_A / tA**2)**0.25 * np.sqrt(2 * half_A / (np.pi * tA**2 * eta))
found = (error_A[40, "v"]**-0.25 - error_A[20, "v"]**-0.25) / 20
assert abs(found / slope - 1) < 0.02  # finite depth leaves under one per cent

# --- both edges from the decay between cells 0 and 1
# This needs a nearly exact LDOS, since the fit extrapolates far beyond its
# 1 eV window, and a B thick enough that no wave returns from its far face.
E3 = np.array([-2.4, -1.9, -1.4])
q3 = 0.5 * np.log(cell_dos(E3, 0, A, B) / cell_dos(E3, 1, A, B))
cured = np.sort(np.roots(np.polyfit(E3, 4 * np.sinh(q3 / 2)**2, 2)).real)
assert np.allclose(cured, [vB, cB], atol=1e-7)

# --- neglected effects
# Gaussian smearing of a layer infinitely far from the junction
k = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
band = (vB + cB) / 2 - np.sqrt(half_B**2 + 4 * tB**2 * np.cos(k / 2)**2)
smear = 0.10


def bulk_smeared(E):
    return np.mean(gauss(np.asarray(E)[..., None] - band, smear), axis=-1)


smear_bias = first_crossing(bulk_smeared, np.linspace(-1.5, vB, 400), eta) - vB
# Confinement in an isolated oxide film of 8 cells, with a high site at one end
# and a low site at the other; the shift depends on this choice of end sites
film_cells = 8
film = eigvalsh_tridiagonal(np.tile([cB, vB], film_cells),
                            np.full(2 * film_cells - 1, tB))
film_shift = vB - film[film_cells - 1]
# Tilt of the bands by an oxide field of 1 MV/cm
field = 1.0
depth_needed = {b: (needed[b] + 0.5) * cell_B for b in "vc"}
tilt = {b: field * 0.1 * depth_needed[b] for b in "vc"}
# Sum over transverse momentum, free-electron mass in both chains
n_par = cell_B**2 / (2 * np.pi * hbar2_m0)


def summed_bias(m):
    s = np.linspace(np.sqrt(vA - vB) - 1e-9, -1.2, 6001)
    E = vB + np.sign(s) * s**2
    D = cell_dos(E, m, A, B)
    pieces = 0.5 * (D[1:] + D[:-1]) * (E[:-1] - E[1:])
    total = n_par * np.concatenate([[0.0], np.cumsum(pieces)])
    assert total[-1] > eta
    return float(np.interp(eta, total, E)) - vB


q_far = np.pi * eta / n_par
far_limit = half_B - np.sqrt(half_B**2 + 4 * tB**2 * np.sin(q_far / 2)**2)
# standing waves at cell 200 leave a ripple of a few per cent
assert abs(summed_bias(200) / far_limit - 1) < 0.05

# --- printed results
print(f"A: edges {vA:.2f}, {cA:.2f} eV; hopping {tA:.2f} eV")
print(f"B: edges {vB:.2f}, {cB:.2f} eV; hopping {tB:.2f} eV")
print(f"junction hopping {tc:.2f} eV; cell of B {cell_B:.2f} nm")
print(f"threshold eta {eta:.3f} states/(eV cell spin)")
print(f"true valence offset {vA - vB:.3f} eV")
print(f"true conduction offset {cB - cA:.3f} eV")
print(f"edge mass of B {mass_B:.3f} free-electron masses")
print(f"largest relative error, tail formula {worst_tail:.1e}")
print(f"largest relative error, recursion {worst_recursion:.1e}")
print(f"interface states in gap of A: {len(clean)}")
print(f"with B reversed: {len(bound)}, at {bound[0]:.3f} eV")
for E in (-1.0, -2.0, -3.0, -3.4):
    print(f"E {E:.1f} eV: q {decay(E):.3f} per cell, "
          f"LDOS decay length {cell_B / (2 * decay(E)):.3f} nm")
for b, name in (("v", "valence"), ("c", "conduction")):
    print(f"{name}: S {S[b]:.4f} /(eV cell spin), L {L[b]:.3f}, m0 {m0[b]:.3f}")
refv, refc = edge_A(20, "v"), edge_A(20, "c")
print("apparent offsets (eV), A edge taken from its cell 20")
print("cell  depth(nm)  valence  conduction")
for m in (0, 1, 2, 3, 4, 6, 8, 12, 20):
    print(f"{m:4d}  {(m + 0.5) * cell_B:8.2f}  {refv - edge_B(m, 'v'):8.3f}"
          f"  {edge_B(m, 'c') - refc:8.3f}")
for m in (3, 8, 20, 40):
    print(f"cell {m} bias, found/law (eV): valence {bias_B(m, 'v'):.5f}/"
          f"{law(m, 'v'):.5f}, conduction {bias_B(m, 'c'):.5f}/{law(m, 'c'):.5f}")
for b, name in (("v", "valence"), ("c", "conduction")):
    print(f"{name}, bias below {tolerance:.2f} eV: m >= {needed_real[b]:.2f}, "
          f"cell {needed[b]}, depth {depth_needed[b]:.2f} nm")
print(f"cell 3 valence bias at eta 0.001: {bias_B(3, 'v', 0.001):.3f} eV")
for n in (0, 3, 20):
    print(f"A cell {n} edge error: valence {error_A[n, 'v']:.2e} eV, "
          f"conduction {error_A[n, 'c']:.2e} eV")
print(f"edges from decay in cells 0 and 1: {cured[0]:.4f}, {cured[1]:.4f} eV")
print(f"smearing {smear:.2f} eV, bulk valence bias {smear_bias:.3f} eV")
print(f"field {field:.1f} MV/cm, tilt at needed cell: valence {tilt['v']:.3f} eV,"
      f" conduction {tilt['c']:.3f} eV")
print(f"isolated film {film_cells * cell_B:.2f} nm, unlike end sites: valence edge lowered "
      f"{film_shift:.3f} eV")
print(f"thermal energy at 300 K {const.k * 300 / const.e:.4f} eV")
print(f"transverse states {n_par:.4f} per eV and cell column")
for m in (0, 1, 3, 8):
    print(f"transverse sum, cell {m}: valence bias {summed_bias(m):+.3f} eV")
print(f"transverse sum, far limit: valence bias {far_limit:+.3f} eV")
print("finished without a failed check")
```

Printed output:

```
A: edges -0.55, 0.55 eV; hopping 2.50 eV
B: edges -3.50, 2.30 eV; hopping 2.50 eV
junction hopping 2.00 eV; cell of B 0.26 nm
threshold eta 0.010 states/(eV cell spin)
true valence offset 2.950 eV
true conduction offset 1.750 eV
edge mass of B 0.523 free-electron masses
largest relative error, tail formula 8.4e-13
largest relative error, recursion 8.6e-13
interface states in gap of A: 0
with B reversed: 1, at -0.443 eV
E -1.0 eV: q 1.094 per cell, LDOS decay length 0.119 nm
E -2.0 eV: q 0.977 per cell, LDOS decay length 0.133 nm
E -3.0 eV: q 0.640 per cell, LDOS decay length 0.203 nm
E -3.4 eV: q 0.301 per cell, LDOS decay length 0.432 nm
valence: S 0.0690 /(eV cell spin), L 1.931, m0 0.777
conduction: S 0.2272 /(eV cell spin), L 3.123, m0 0.384
apparent offsets (eV), A edge taken from its cell 20
cell  depth(nm)  valence  conduction
   0      0.13     0.002     0.018
   1      0.39     2.533     0.598
   2      0.65     2.808     1.299
   3      0.91     2.876     1.522
   4      1.17     2.905     1.614
   6      1.69     2.928     1.686
   8      2.21     2.937     1.713
  12      3.25     2.944     1.733
  20      5.33     2.948     1.744
cell 3 bias, found/law (eV): valence 0.07356/0.07046, conduction 0.22764/0.22946
cell 8 bias, found/law (eV): valence 0.01314/0.01305, conduction 0.03737/0.03738
cell 20 bias, found/law (eV): valence 0.00233/0.00233, conduction 0.00632/0.00632
cell 40 bias, found/law (eV): valence 0.00060/0.00060, conduction 0.00161/0.00161
valence, bias below 0.05 eV: m >= 3.77, cell 4, depth 1.17 nm
conduction, bias below 0.05 eV: m >= 6.86, cell 7, depth 1.95 nm
cell 3 valence bias at eta 0.001: 0.403 eV
A cell 0 edge error: valence 1.03e-04 eV, conduction 1.62e-03 eV
A cell 3 edge error: valence 2.38e-05 eV, conduction 1.61e-04 eV
A cell 20 edge error: valence 3.87e-07 eV, conduction 7.13e-07 eV
edges from decay in cells 0 and 1: -3.5000, 2.3000 eV
smearing 0.10 eV, bulk valence bias 0.247 eV
field 1.0 MV/cm, tilt at needed cell: valence 0.117 eV, conduction 0.195 eV
isolated film 2.08 nm, unlike end sites: valence edge lowered 0.036 eV
thermal energy at 300 K 0.0259 eV
transverse states 0.1412 per eV and cell column
transverse sum, cell 0: valence bias +1.139 eV
transverse sum, cell 1: valence bias -0.173 eV
transverse sum, cell 3: valence bias -0.100 eV
transverse sum, cell 8: valence bias -0.044 eV
transverse sum, far limit: valence bias -0.053 eV
finished without a failed check
```
